# Apparent mobility of a short nondegenerate channel, evaluated for InGaAs

## Problem

A flat two-dimensional channel of length $L$ connects a source at $x=0$ to a drain at $x=L$. Its electrons are nondegenerate, with sheet density $n$, temperature $T$ and a parabolic, isotropic effective mass $m$. Each contact absorbs every electron that reaches it and injects the forward half of an equilibrium distribution. A small voltage $V$, with $eV\ll kT$, raises the electrochemical potential of the source above that of the drain by $eV$. Here $e>0$, and $J$ is the particle current per unit width, positive from source to drain. The apparent mobility is what one obtains by reading the channel as an ordinary resistor:

$$J=n\,\mu_{\rm app}\frac{V}{L}. \tag{1}$$

Scattering is elastic. Treat the electrons as two streams, forward and backward, and let $dx/\lambda$ be the probability that flux travelling a distance $dx$ is turned back. The backscattering length $\lambda$ does not depend on energy.

(a) Find the mean forward velocity $v_T$ of a half-Maxwellian, and show that the shape of the potential drop does not affect the linear response.

(b) Show that, with $\mu$ the mobility of a long channel,

$$\frac1{\mu_{\rm app}}=\frac1\mu+\frac1{\mu_B},\qquad \mu_B=\frac{eLv_T}{2kT},\qquad v_T=\sqrt{\frac{2kT}{\pi m}}. \tag{2}$$

(c) Relate $\lambda$ to the microscopic free path, and find what happens to (2) when $\lambda$ depends on energy.

(d) Evaluate the result for an InGaAs channel with $L=100$ nm at 300 K, using the rough values $m=0.041\,m_0$ and $\mu=10000$ cm²/Vs. Estimate the effects that the model neglects.

## Solution

### (a) Thermal velocity and linear response

In a Maxwellian the factor depending on $v_y$ cancels from any average of $v_x$. Over the forward half, $v_x>0$,

$$\int_0^\infty v_x e^{-mv_x^2/2kT}dv_x=\frac{kT}{m},\qquad
\int_0^\infty e^{-mv_x^2/2kT}dv_x=\frac12\sqrt{\frac{2\pi kT}{m}}.$$

Their ratio is the mean forward velocity:

$$v_T=\frac{2kT}{m}\sqrt{\frac{m}{2\pi kT}}=\sqrt{\frac{2kT}{\pi m}}. \tag{3}$$

At equilibrium half of the electrons move forward, so each stream carries the flux $nv_T/2$ and the two fluxes cancel.

Now apply the voltage. Let $U(x)$ be the resulting change in potential energy, and write the distribution as

$$f=f_0(\mathbf v)\,\exp\!\left[\frac{g(x,\mathbf v)-U(x)}{kT}\right],\qquad f_0\propto e^{-mv^2/2kT}. \tag{4}$$

The function $g$ is the shift of the electrochemical potential, which may differ between directions of motion. Both $U$ and $g$ are of first order in $V$. The force is $-U'$, so the streaming side of the steady Boltzmann equation is

$$v_x\frac{\partial f}{\partial x}-\frac{U'}{m}\frac{\partial f}{\partial v_x}
=\frac{f}{kT}\left[v_x\left(\frac{\partial g}{\partial x}-U'\right)-\frac{U'}{m}\left(-mv_x+\frac{\partial g}{\partial v_x}\right)\right].$$

The two terms $\mp v_xU'$ cancel. The remaining product $U'\,\partial g/\partial v_x$ is of second order. To first order $f$ may be replaced by $f_0$ in front of the bracket, which leaves

$$\frac{f_0}{kT}\,v_x\frac{\partial g}{\partial x}. \tag{5}$$

The collision side does not contain $U$ either. Elastic collisions exchange electrons between states at the same place and with the same kinetic energy, for which the factor $e^{-U/kT}$ is common; a net rate therefore requires a difference in $g$. The current is driven by the difference in electrochemical potential between the contacts, wherever the electrostatic potential happens to fall.

### (b) The two-stream channel

Let $g_+(x)$ and $g_-(x)$ be the values of $g$ in the two streams. Expanding (4), the fluxes are

$$F_\pm=\frac{nv_T}{2}\left(1+\frac{g_\pm-U}{kT}\right),$$

and their difference is the current:

$$J=F_+-F_-=\frac{nv_T}{2kT}\,(g_+-g_-). \tag{6}$$

The voltage also changes the density to first order, but in (6) that change would multiply a difference that is already of first order, so $n$ can keep its equilibrium value.

By (5), only the gradients of $g_\pm$ enter the balance. The forward stream loses to the backward one at the rate $1/\lambda$ per unit length and gains from it at the same rate:

$$\frac{dg_+}{dx}=-\frac{g_+-g_-}{\lambda}.$$

The backward stream advances towards smaller $x$, so its balance reads $-dg_-/dx=-(g_--g_+)/\lambda$, or

$$\frac{dg_-}{dx}=-\frac{g_+-g_-}{\lambda}. \tag{7}$$

The right-hand sides are equal, so $\Delta=g_+-g_-$ is constant along the channel, as conservation of current requires. Both functions then fall linearly with slope $-\Delta/\lambda$.

Measure $g$ from the drain. The source fixes the stream that it injects, $g_+(0)=eV$, and the drain fixes $g_-(L)=0$. At $x=L$,

$$\Delta=g_+(L)-g_-(L)=eV-\frac{\Delta L}{\lambda}
\quad\Longrightarrow\quad
\Delta=eV\,\mathcal T,\qquad \mathcal T=\frac{\lambda}{\lambda+L}. \tag{8}$$

The number $\mathcal T$ is the fraction of injected flux that reaches the opposite contact. Inserting (8) in (6) and comparing with (1),

$$\mu_{\rm app}=\frac{JL}{nV}=\frac{ev_T}{2kT}\,\frac{\lambda L}{\lambda+L}. \tag{9}$$

For $L\gg\lambda$ the last fraction tends to $\lambda$, which identifies the long-channel mobility:

$$\mu=\frac{ev_T\lambda}{2kT}. \tag{10}$$

For $L\ll\lambda$ it tends to $L$, and the mobility becomes $\mu_B=ev_TL/2kT$. The reciprocal of (9) is

$$\frac1{\mu_{\rm app}}=\frac{2kT}{ev_T}\left(\frac1\lambda+\frac1L\right)=\frac1\mu+\frac1{\mu_B},$$

which is (2). Within the two-stream model it holds at every length, not just in the two limits.

The ballistic term does not describe a scattering process. This is clearest in the resistance of a channel of unit width, $V/(eJ)=L/(en\mu_{\rm app})$:

$$\frac{V}{eJ}=\frac{L}{en\mu}+\frac{2kT}{e^2nv_T}. \tag{11}$$

The first term grows with length. The second is independent of length, and it remains when all scattering in the channel is removed, because the contacts supply a limited flux. The profile of $g$ shows where it sits. The mean of $g_+$ and $g_-$ drops by $\Delta/2$ at each contact and by $\Delta L/\lambda$ inside the channel, and these add up to $eV$. Dividing a fixed resistance into the length $L$ produces a "mobility" proportional to $L$. Thus $\mu_B$ belongs to the channel length, temperature and mass together, and is not a material constant.

Two ratios are useful below. From (9) and (10), $\mu_{\rm app}/\mu=L/(\lambda+L)=1-\mathcal T$, and likewise $\mu_{\rm app}/\mu_B=\mathcal T$. Differentiating (2) at fixed $\mu$ gives

$$\frac{\delta\mu_{\rm app}}{\mu_{\rm app}}=\frac{\mu_{\rm app}}{\mu_B}\,\frac{\delta\mu_B}{\mu_B}=\mathcal T\,\frac{\delta\mu_B}{\mu_B}, \tag{12}$$

so a small relative error in $\mu_B$ is passed on with weight $\mathcal T$.

### (c) Microscopic scattering

Suppose that collisions randomise the direction of motion in the plane. In a long channel, with $\bar g$ the average of $g$ over directions and $\tau$ the collision time, (5) gives

$$v_x\frac{dg}{dx}=-\frac{g-\bar g}{\tau}
\quad\Longrightarrow\quad g-\bar g=-\tau v_x\frac{dg}{dx}.$$

Here the gradient is uniform, $dg/dx=-eV/L$. The current is $J=n\langle v_x(g-\bar g)\rangle/kT$, hence

$$\mu=\frac{e}{kT}\langle v_x^2\tau\rangle. \tag{13}$$

**Constant free path.** Put $\tau=\Lambda/v$. The angular average of $\cos^2\theta$ is $1/2$, so $\langle v_x^2\tau\rangle=\Lambda\langle v\rangle/2$. At fixed speed, the mean of $\cos\theta$ over forward directions is $2/\pi$, so $v_T=2\langle v\rangle/\pi$. Therefore

$$\mu=\frac{e\Lambda}{2kT}\,\frac{\pi v_T}{2}
\quad\Longrightarrow\quad \lambda=\frac{\pi}{2}\Lambda, \tag{14}$$

by comparison with (10). The backscattering length exceeds the free path because many collisions leave an electron moving forward. The factor $\pi/2$ is the one that reproduces the long-channel mobility. For freshly injected flux the mean of $1/\cos\theta$, weighted by flux, is $\pi/2$, and half of the collisions reverse the motion along $x$; the probability of being turned back is then $\pi\,dx/4\Lambda$, which corresponds to a length $4\Lambda/\pi$. A single $\lambda$ therefore cannot be exact at every channel length.

Real electrons travel at all angles, and two numbers $g_\pm$ cannot describe the whole angular distribution in a channel of intermediate length. Equation (2) is then an interpolation. The transport equation with isotropic scattering and constant $\Lambda$ was solved numerically at ten values of $L/\lambda$ from 0.01 to 10. The largest deviation of $\mathcal T$ from (8) was $-2.2\%$ of the two-stream value, at $L/\lambda=0.5$.

**Constant relaxation time.** Now (13) gives $\mu=e\tau/m$, since $\langle v_x^2\rangle=kT/m$. Applying (14) at each speed, $\lambda(v)=\pi v\tau/2$: fast electrons are turned back less often per unit length. If each energy is treated as a separate two-stream channel,

$$\mu_{\rm app}=\mu_B\left\langle\frac{\lambda}{\lambda+L}\right\rangle_F, \tag{15}$$

where the average is weighted by injected flux. The two-dimensional density of states is constant, so at kinetic energy $\varepsilon$ this weight is proportional to $v\,e^{-\varepsilon/kT}$, that is, to $\sqrt\varepsilon\,e^{-\varepsilon/kT}$.

For large $L$ the average tends to $\langle\lambda\rangle_F/L$, which must reproduce $\mu$. It does: $\langle v^2\rangle=2kT/m$ and $\langle v\rangle=\pi v_T/2$ give

$$\langle\lambda\rangle_F=\frac{\pi\tau}{2}\frac{\langle v^2\rangle}{\langle v\rangle}=\frac{2kT\tau}{mv_T},\qquad
\frac{ev_T}{2kT}\langle\lambda\rangle_F=\frac{e\tau}{m}.$$

For small $L$ the average in (15) tends to one, so both limits of (2) survive. In between, $\lambda/(\lambda+L)$ is a concave function of $\lambda$, and its average is smaller than its value at the average $\lambda$. In this energy-resolved model, (2) therefore overestimates the apparent mobility.

### (d) The InGaAs channel

At 300 K, $kT=25.85$ meV. With $m=0.041\,m_0$, (3) gives $v_T=2.657\times10^7$ cm/s. Since $2kT/e=0.0517$ V and $L=10^{-5}$ cm,

$$\mu_B=\frac{(10^{-5})(2.657\times10^{7})}{0.0517}\approx5140\ \text{cm}^2/\text{Vs},$$

$$\mu_{\rm app}=\frac{(10000)(5139)}{10000+5139}\approx3400\ \text{cm}^2/\text{Vs}.$$

Equation (10) gives $\lambda=(0.0517)(10000)/(2.657\times10^7)$ cm, which is 195 nm. The channel is about half as long as the backscattering length, and $\mathcal T=0.66$. By (11), about two thirds of the resistance is then the contact-limited term. Other lengths, at the same $\mu$, give:

| $L$ (nm) | $\mu_B$ (cm²/Vs) | $\mu_{\rm app}$ (cm²/Vs) | $\mathcal T$ |
|---:|---:|---:|---:|
| 20 | 1028 | 932 | 0.91 |
| 100 | 5139 | 3395 | 0.66 |
| 500 | 25695 | 7199 | 0.28 |
| 2000 | 102781 | 9113 | 0.09 |

At 20 nm the reading is mostly a measure of length and thermal velocity, and says little about scattering. The approach to the long-channel value is slow: $\mu_{\rm app}=0.9\,\mu$ requires $L/(L+\lambda)=0.9$, so $L=9\lambda$, or about 1750 nm. This length assumes two streams and a $\lambda$ that does not depend on energy. With a constant free path and the full angular distribution it becomes about 1825 nm; with a constant relaxation time and the same $\mu$, (15) gives about 2040 nm. By (10) and (3), $\lambda\propto\mu\sqrt m$ at fixed temperature. The large $\lambda$ found here comes from the high mobility; at the same mobility, a lighter mass would shorten it.

**Scattering.** At 100 nm, the angular distribution lowers $\mu_{\rm app}$ by 2.2%. A constant relaxation time, with the same $\mu$ and two streams at each energy as in (15), lowers it by 4.3%, to about 3250 cm²/Vs. With both effects together the reduction is about 6.4%.

**Degeneracy.** With Fermi statistics the ballistic mobility follows from the same counting of states. Half the states at energy $\varepsilon$ move forward, with mean velocity $2v/\pi$, and the voltage changes their occupation by $eV(-\partial f/\partial\varepsilon)$. Thus

$$\mu_B=\frac{eL}{\pi}\,\frac{\int_0^\infty v\,(-\partial f/\partial\varepsilon)\,d\varepsilon}{\int_0^\infty f\,d\varepsilon}. \tag{16}$$

The density must be compared with $mkT/\pi\hbar^2=4.4\times10^{11}$ cm⁻². At $n=5\times10^{10}$ cm⁻², $\mu_B$ falls by 2.3%, and the nondegenerate law is adequate. At $2\times10^{12}$ cm⁻² it falls by 48%, to about 2660 cm²/Vs. With $\mu$ held at 10000 cm²/Vs, (2) would then give $\mu_{\rm app}\approx2100$ cm²/Vs. The nondegenerate formula should not be used at that density.

**Band and confinement.** A rough nonparabolicity of 1.2 eV⁻¹ lowers $\mu_B$ by 3.7%. In a 10 nm well with hard walls, the confinement energy also raises the in-plane mass at the subband edge to $0.049\,m_0$, and the total reduction is 11.5%. By (12), $\mu_{\rm app}$ falls by about 8% at fixed $\mu$. Finite walls would lower the confinement energy and weaken this effect. With hard walls and nondegenerate electrons the second subband holds less than 0.1% of the density of the first, rising to about 0.6% at $2\times10^{12}$ cm⁻²; finite walls bring the two levels closer together and raise this share.

**Finite bias.** Hold $n$ fixed at the source end, take the potential energy to be highest there, and keep $\mathcal T$ at its low-bias value. Let the source inject a density $n_+$, and put $q=e^{-eV/kT}$. At the source end there are the injected electrons, those turned back, and those arriving from the drain:

$$n=n_+\left[1+(1-\mathcal T)+\mathcal Tq\right],\qquad J=n_+v_T\mathcal T(1-q).$$

Hence

$$\frac Jn=\frac{v_T\mathcal T(1-q)}{2-\mathcal T(1-q)}. \tag{17}$$

For small $V$, $1-q\to eV/kT$ and (17) returns (9). At 5 mV the mobility read from (17) is 3.5% below the linear result; at 50 mV it is 38% below. Both figures depend strongly on the assumptions, in particular on how the potential falls along the channel and on a $\mathcal T$ that does not change with bias. As $\mathcal T\to0$, (17) still predicts a reduction, by the factor $(1-q)kT/eV$, whereas ordinary drift with uniform density and constant mobility has none. The estimate shows that 50 mV is outside the linear regime of this model, but it does not supply a reliable correction.

**Tunnelling, series resistance and temperature.** When the channel is a barrier between the contacts, electrons can also tunnel through it. For a flat-topped barrier 0.2 eV high, the semiclassical exponential puts the tunnelling current at 0.18% of the over-barrier current for 100 nm, and at 5.3% for 20 nm. Most of this current flows just below the barrier top, where the exponential is unreliable if the walls are abrupt. Matching the waves at abrupt walls, with reflection included in the over-barrier current as well, gives about 0.005% and 4.7% instead. Gradual walls make the barrier narrower near its top than at half height. For the 20 nm barrier this can raise the tunnelling share well above the semiclassical figure, which is therefore not an upper bound. At $n=5\times10^{10}$ cm⁻² the 100 nm channel has a resistance of about 3680 Ω µm. An uncorrected series resistance of 200 Ω µm, a rough value, would lower the mobility read from the total to about 3220 cm²/Vs. At 400 K, with $L$ and $m$ unchanged, $\mu_B\propto T^{-1/2}$ gives 4450 cm²/Vs; $\mu$ would change as well, and that change is not computed here.

**Comparison with real devices.** The mass and mobility are rough values for InGaAs lattice matched to InP, and 100 nm is a realistic gate length. The density of $5\times10^{10}$ cm⁻² is far below that of a conducting transistor channel, where densities of order $10^{12}$ cm⁻² are typical. The nondegenerate law is therefore a poor guide to such a device: with $\mu$ held at 10000 cm²/Vs, degeneracy lowers $\mu_{\rm app}$ from about 3400 cm²/Vs to about 2600 at $10^{12}$ cm⁻² and 2100 at $2\times10^{12}$ cm⁻². These figures are for a parabolic band without confinement; with the nonparabolicity and the 10 nm hard-wall well used above they become about 2470 and 2060. At low density, weaker screening of charged impurities may also put $\mu$ below the value assumed. Room-temperature scattering in InGaAs includes polar optical phonons, which exchange energy with the electrons; the elastic model does not cover this, and its effect has not been estimated. For a low-density channel at a bias of a few millivolts, the model supports an apparent mobility of roughly 3000 cm²/Vs, given the assumed $\mu$. The corrections for scattering, degeneracy, band, confinement and bias all lower the value. Multiplied together as if independent, with the hard-wall well and a constant relaxation time, they give about 2850 cm²/Vs at 2 mV and 2800 at 5 mV, before any series resistance. The further digits serve to check the arithmetic. The remaining values are in the numerical output.

## Computed results

```
Temperature: 300 K
Thermal energy kT: 25.85 meV
Effective mass (rough): 0.041 m0
Long-channel mobility (rough): 10000 cm2/Vs
Channel length: 100 nm
Forward thermal velocity v_T: 2.657e+07 cm/s
Backscattering length lambda: 194.6 nm
Isotropic free path: 123.9 nm
Drude relaxation time: 0.233 ps
Transmission: 0.6605
Transmission, numerical two-stream: 0.6605
Ballistic mobility mu_B: 5139 cm2/Vs
Apparent mobility mu_app: 3395 cm2/Vs
mu_app from numerical transport: 3395 cm2/Vs
mu_app/mu: 0.339
Length where mu_app = 0.9 mu: 1751 nm
Table: L (nm), mu_B (cm2/Vs), mu_app (cm2/Vs), T
     20     1028     932 0.907
     50     2570    2044 0.796
    100     5139    3395 0.661
    200    10278    5069 0.493
    500    25695    7199 0.280
   1000    51390    8371 0.163
   2000   102781    9113 0.089
Neglected effects, each taken alone:
Angular spread, change of mu_app: -2.20 %
Largest angular change in scan: -2.20 %
  found at L/lambda: 0.5
Constant tau, mu_app: 3248 cm2/Vs
Constant tau, change of mu_app: -4.33 %
Density scale m kT/(pi hbar^2): 4.43e+11 cm^-2
Low density: 5.0e+10 cm^-2
  degeneracy change of mu_B: -2.3 %
On-state density: 2.0e+12 cm^-2
  degeneracy change of mu_B: -48.3 %
Nonparabolicity alpha (rough): 1.2 1/eV
  change of mu_B, no confinement: -3.7 %
Well width: 10 nm
  in-plane edge mass: 0.0492 m0
  change of mu_B, well and band: -11.5 %
  second/first subband density: 8.1e-04
Drain bias: 5 mV
  mean field: 0.50 kV/cm
  change of mu_app: -3.5 %
Drain bias: 50 mV
  mean field: 5.00 kV/cm
  change of mu_app: -38.4 %
Tunnelling barrier height: 0.2 eV
  tunnelling/thermal current, 100 nm: 0.18 %
  tunnelling/thermal current, 20 nm: 5.31 %
Channel resistance, low density: 3677 ohm um
Series resistance (rough): 200 ohm um
  mobility read without correction: 3219 cm2/Vs
mu_B at 400 K: 4451 cm2/Vs
```
